# Rytov's dispersion relation for longitudinal phonons in a two-layer superlattice

A chip may contain a stack of alternating crystal layers, each a few nanometres thick, through which heat must leave. Part of that heat travels as longitudinal sound along the normal to the layers. Each interface reflects a little of the wave, and the reflections recur with the period of the stack. Which frequencies can still travel through, and with what wave number?

## 1. One material, one layer

Let $z$ run along the normal and let $u(z)e^{-i\omega t}$ be the displacement along $z$, with $\omega>0$. The medium is a linear, lossless continuum. The wave travels in a symmetry direction where the longitudinal mode is pure, such as [001] in a cubic crystal. The layers are wide, so there is no lateral strain, and the stiffness $C$ that links stress to strain is $C_{11}$ in that case:

$$\sigma=C\,\frac{du}{dz}.$$

A slice of thickness $dz$ has mass $\rho\,dz$ per area and feels the net force $d\sigma$ per area. Two time derivatives give a factor $-\omega^2$, so Newton's law reads

$$\frac{d\sigma}{dz}=-\rho\omega^2u .$$

For constant $C$ and $\rho$ the two equations combine to $u''=-k^2u$, with $k=\omega/v$ and $v=\sqrt{C/\rho}$. Hence

$$u=A\cos kz+B\sin kz,\qquad \sigma=Ck\,(-A\sin kz+B\cos kz).$$

The prefactor is $Ck=\rho v^2\,\omega/v=\omega Z$, where $Z=\rho v$ is the acoustic impedance. At $z=0$ we read off $A=u(0)$ and $B=\sigma(0)/(\omega Z)$. At the far side of a layer of thickness $d$, with transit time $\tau=d/v$, the phase is $kd=\omega\tau$. Therefore

$$\begin{pmatrix}u(d)\\ \sigma(d)\end{pmatrix}=P\begin{pmatrix}u(0)\\ \sigma(0)\end{pmatrix},\qquad
P=\begin{pmatrix}\cos\omega\tau & \dfrac{\sin\omega\tau}{\omega Z}\\[2mm] -\omega Z\sin\omega\tau&\cos\omega\tau\end{pmatrix}.$$

Its determinant is $\cos^2\omega\tau+\sin^2\omega\tau=1$.

**Limit: a period that is only imagined.** Mark a uniform material off into periods of length $d$ and ask for waves with $u(z+d)=e^{iqd}u(z)$. The stress then obeys the same rule, so $e^{iqd}$ is an eigenvalue of $P$. The product of the eigenvalues is 1, so the other one is $e^{-iqd}$, and their sum is the trace:

$$2\cos qd=2\cos\omega\tau .$$

Thus $qd=\pm\omega\tau+2\pi n$ with integer $n$. This is the ordinary line $\omega=vq$, folded because $q$ is defined only up to $2\pi/d$. Folding by itself opens no gap.

## 2. Two materials

Now layers 1 and 2 alternate without end, with thicknesses $d_1,d_2$ and period $D=d_1+d_2$. The interfaces are abrupt and perfectly bonded, which gives two conditions.

- Bonded faces move together, so $u$ is continuous.
- A slab of thickness $\eta$ around the interface has a mass per area proportional to $\eta$ and a finite acceleration. The difference of the stresses on its two faces must vanish as $\eta\to0$, so $\sigma$ is continuous.

The strain $du/dz=\sigma/C$ is not continuous when $C_1\ne C_2$. This is why the pair $(u,\sigma)$ is the useful one: it passes through an interface unchanged, and one period is described by the product $M=P_2P_1$.

Write $c_i=\cos\omega\tau_i$ and $s_i=\sin\omega\tau_i$. The diagonal elements of $M$ are

$$M_{11}=c_2c_1+\frac{s_2}{\omega Z_2}(-\omega Z_1s_1)=c_1c_2-\frac{Z_1}{Z_2}s_1s_2,$$

$$M_{22}=(-\omega Z_2s_2)\frac{s_1}{\omega Z_1}+c_2c_1=c_1c_2-\frac{Z_2}{Z_1}s_1s_2 .$$

The Bloch rule $u(z+D)=e^{iqD}u(z)$ holds for $\sigma$ too, because $C$ is periodic. So $e^{iqD}$ is an eigenvalue of $M$. Since $\det M=\det P_2\det P_1=1$, the other eigenvalue is $e^{-iqD}$, and $2\cos qD=M_{11}+M_{22}$. This is Rytov's relation:

$$\boxed{\cos qD=F(\omega)=\cos\omega\tau_1\cos\omega\tau_2-\frac12\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\sin\omega\tau_1\sin\omega\tau_2}$$

The converse holds as well. The eigenvalues solve $\lambda^2-2F\lambda+1=0$, or $\lambda+1/\lambda=2F$. If a real $q$ satisfies the relation, $\lambda=e^{iqD}$ is a root. Its eigenvector, carried through the layers by $P_1$ and $P_2$, is a Bloch wave. Such a $q$ exists exactly when $|F|\le1$. When $|F|>1$ the roots are real and reciprocal, so one solution grows and the other decays from period to period. Neither stays bounded in an infinite stack, and the frequency lies in a gap.

A separate calculation tested this result. It found the stationary values of the elastic energy at given kinetic norm, with polynomial displacements in each layer, imposing only continuity of $u$ and the Bloch phase. For the stack of section 6, and for one with densities 2 and 9 g/cm³, stiffnesses 50 and 400 GPa and thicknesses 3 and 5 nm, the six lowest frequencies at $qD=0.3$, $1.1$ and $2.4$ agreed with the roots of Rytov's relation to a relative $10^{-7}$.

## 3. What the mismatch does

Define the contrast $\varepsilon$ by

$$\varepsilon^2=\frac{(Z_1-Z_2)^2}{Z_1Z_2}=\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}-2 .$$

The bracket in Rytov's relation is then $2+\varepsilon^2$. With $T=\tau_1+\tau_2$ and $c_1c_2-s_1s_2=\cos\omega T$,

$$F=\cos\omega T-\frac{\varepsilon^2}{2}\sin\omega\tau_1\sin\omega\tau_2 .$$

**Limit: equal impedances.** If $Z_1=Z_2$, then $\cos qD=\cos\omega T$ and there are no gaps, even if the speeds differ. A wave then meets no reflection at normal incidence; it merely takes the time $T$ per period.

**Limit: long waves.** For $\omega\tau_i\ll1$ and $qD\ll1$, expand both sides to second order:

$$1-\tfrac12q^2D^2=1-\tfrac12\omega^2T^2-\tfrac12\varepsilon^2\omega^2\tau_1\tau_2 .$$

Insert the definition of $\varepsilon^2$ and factorize:

$$q^2D^2=\omega^2\left[\tau_1^2+\tau_2^2+\left(\frac{Z_1}{Z_2}+\frac{Z_2}{Z_1}\right)\tau_1\tau_2\right]
=\omega^2(Z_1\tau_1+Z_2\tau_2)\left(\frac{\tau_1}{Z_1}+\frac{\tau_2}{Z_2}\right).$$

Here $Z_i\tau_i=\rho_id_i$ is the mass per area of a layer, and $\tau_i/Z_i=d_i/(\rho_iv_i^2)=d_i/C_i$ is its compliance. With thickness-weighted means $\langle\cdot\rangle$,

$$\omega=v_{\rm eff}\,q,\qquad v_{\rm eff}=\frac{1}{\sqrt{\langle\rho\rangle\langle1/C\rangle}} .$$

The layers move together, so their masses add; they carry the same stress, so their extensions add. Since $q^2D^2=\omega^2(T^2+\varepsilon^2\tau_1\tau_2)$, this speed lies below $D/T$ whenever $\varepsilon\neq0$.

**Limit: heavy slabs on soft springs.** Let $Z_1/Z_2$ be very large while both phases $\omega\tau_i$ are small. The term with $Z_1/Z_2$ can then remain finite while the other corrections vanish:

$$\cos qD\simeq1-\frac{\omega^2}{2}(Z_1\tau_1)\frac{\tau_2}{Z_2}=1-\frac{\omega^2m}{2K},\qquad m=\rho_1d_1,\quad K=\frac{C_2}{d_2}.$$

Using $1-\cos qD=2\sin^2(qD/2)$ gives $\omega=2\sqrt{K/m}\,|\sin(qD/2)|$, the dispersion of a chain of masses $m$ and springs $K$. Layer 1 acts as the mass and layer 2 as the spring.

## 4. Where the gaps begin and end

A band can end only where $F=\pm1$. These conditions factorize. Let $r=Z_1/Z_2$, $\alpha=\omega\tau_1/2$ and $\beta=\omega\tau_2/2$. Consider

$$2(\sin\alpha\cos\beta+r\cos\alpha\sin\beta)(\sin\alpha\cos\beta+r^{-1}\cos\alpha\sin\beta).$$

The two squared terms give, by the half-angle formulas,

$$\tfrac12(1-\cos2\alpha)(1+\cos2\beta)+\tfrac12(1+\cos2\alpha)(1-\cos2\beta)=1-\cos2\alpha\cos2\beta .$$

The cross terms give $2(r+r^{-1})\sin\alpha\cos\alpha\sin\beta\cos\beta=\frac12(r+r^{-1})\sin2\alpha\sin2\beta$. The sum is $1-F$. In the same way,

$$1+F=2(\cos\alpha\cos\beta-r\sin\alpha\sin\beta)(\cos\alpha\cos\beta-r^{-1}\sin\alpha\sin\beta),$$

because here the squares give $1+\cos2\alpha\cos2\beta$ and the cross terms give $-\frac12(r+r^{-1})\sin2\alpha\sin2\beta$.

Each factor supplies one edge of a gap. Between the two zeros the factors have opposite signs, their product is negative, and $|F|>1$. The gaps with $F>1$ lie at $qD=0$, those with $F<-1$ at $qD=\pi$. For $r=1$ the factors coincide and the gap closes, as in section 3.

## 5. Width and depth of a gap

Gap $m$ sits near the Bragg frequency $\omega_m=m\pi/T$, at which a round trip through one period takes $m$ oscillations. Put $\theta_m=\omega_m\tau_1$. Then $\omega_m\tau_2=m\pi-\theta_m$, and

$$\sin(m\pi-\theta_m)=-(-1)^m\sin\theta_m .$$

At the Bragg frequency this gives, without approximation,

$$F(\omega_m)=(-1)^m\left(1+\frac{\varepsilon^2}{2}\sin^2\theta_m\right).$$

So $\omega_m$ is inside a gap unless $\varepsilon\sin\theta_m=0$. Now move away by $\omega=\omega_m+\delta/T$. For small $\varepsilon$ the edges have $\delta$ of order $\varepsilon$. Dropping terms of order $\varepsilon^2\delta$ and $\delta^4$,

$$(-1)^mF\simeq1-\frac{\delta^2}{2}+\frac{\varepsilon^2}{2}\sin^2\theta_m .$$

At an edge the left side is 1, so $\delta=\pm\varepsilon|\sin\theta_m|$. The width at leading order in the contrast is

$$\Delta\omega_m\simeq\frac{2\varepsilon}{T}|\sin\theta_m| .$$

With $T$ and $\varepsilon$ fixed, the first gap is widest in this approximation when $\theta_1=\pi/2$, that is, when $\tau_1=\tau_2$ and each layer is a quarter wavelength thick.

**Limit: a gap that closes despite mismatch.** If $\sin\theta_m=0$, both layer phases are whole multiples of $\pi$ at $\omega_m$. Each $P_i$ is then plus or minus the unit matrix, whatever its impedance, and so is $M$. Near $\omega_m$ the product of the sines is $(-1)^m\delta^2\tau_1\tau_2/T^2$ to second order, so $(-1)^mF$ stays below 1 on both sides and no gap opens there. With $\tau_1=\tau_2$ this happens to the second gap.

**Decay.** Inside a gap the eigenvalues are $\pm e^{\kappa D}$ and $\pm e^{-\kappa D}$ with a common sign, so $|F|=\cosh\kappa D=1+2\sinh^2(\kappa D/2)$. Comparison with $F(\omega_m)$ gives

$$\sinh\frac{\kappa D}{2}=\frac{\varepsilon|\sin\theta_m|}{2}\qquad(\omega=\omega_m).$$

The model has no absorption, so the time-averaged energy flux is the same at every $z$. In a half-infinite stack the decaying solution has zero flux far inside, hence zero flux everywhere. An incoming wave in a gap is therefore fully reflected. A finite stack lets some of it leak through.

## 6. Numbers for a GaAs/AlAs-like stack

Take rough values in the GaAs/AlAs regime: densities 5.3 and 3.8 g/cm³, stiffness 120 GPa for both, and layers of 20 and 15 crystal monolayers of 0.28 nm. Then $d_1=5.60$ nm, $d_2=4.20$ nm and $D=9.80$ nm. The equal stiffnesses result from rounding; the contrast here lies in density alone.

The speeds are $v_1=\sqrt{120/5.3}=4.758$ km/s and $v_2=\sqrt{120/3.8}=5.620$ km/s, because $\sqrt{\mathrm{GPa}/(\mathrm{g/cm^3})}=\mathrm{km/s}=\mathrm{nm/ps}$. The transit times are $\tau_1=5.60/4.758=1.177$ ps and $\tau_2=0.747$ ps, so $T=1.924$ ps. The impedances are 25.22 and 21.35 in units of $10^6$ kg/(m² s). They give $\frac12(Z_1/Z_2+Z_2/Z_1)=1.0139$ and $\varepsilon=0.1665$.

**A frequency in the first band.** At 100 GHz, $\omega=0.6283$ rad/ps, and the phases are 0.7395 and 0.4696 rad. Hence

$$\cos qD=\cos0.7395\cos0.4696-1.0139\sin0.7395\sin0.4696=0.3497,$$

so $qD=1.2136$ and $q=0.1238$ nm⁻¹. The long-wave law has $\langle\rho\rangle=(5.3\times5.60+3.8\times4.20)/9.80=4.657$ g/cm³ and $v_{\rm eff}=\sqrt{120/4.657}=5.076$ km/s. Its $q=\omega/v_{\rm eff}$ differs from the full value by about 0.04%. The speed $D/T=5.093$ km/s is slightly higher than $v_{\rm eff}$, as section 3 requires.

**The gaps.** For the first one, $\omega_1/2\pi=1/(2T)=259.8$ GHz and $|\sin\theta_1|=0.9392$. The weak-contrast width is

$$\frac{\Delta\omega_1}{2\pi}\simeq\frac{2\times0.1665\times0.9392}{2\pi\times1.9243\ \mathrm{ps}}=25.9\ \mathrm{GHz}.$$

The edge conditions of section 4 give:

| Gap | Edges (GHz) | Width (GHz) | $\lvert\sin\theta_m\rvert$ |
|---|---|---|---|
| 1 | 246.9, 272.7 | 25.8 | 0.939 |
| 2 | 510.9, 528.7 | 17.7 | 0.645 |
| 3 | 772.6, 786.2 | 13.6 | 0.496 |

The width divided by $|\sin\theta_m|$ is about 27.5 GHz in all three rows. The narrowing from gap 1 to gap 3 thus comes from the layer phases, as the weak-contrast formula says, and not from a general decline with frequency.

The first gap is centred at 259.8 GHz, or 1.074 meV, and its width is about 10% of that. At the Bragg frequency $\kappa D=2\,\mathrm{arsinh}(0.1665\times0.9392/2)=0.156$. The amplitude falls by a factor $e$ in $9.80/0.1563\approx63$ nm, or 6.4 periods. Each interface reflects weakly, so a stack must be several times this long before it blocks the wave well.

## 7. Beside a real stack

Layers of a few nanometres are realistic for GaAs/AlAs, but the material values above are rough, and the gap positions inherit that roughness. Among the departures sized here, layer thickness moves the first gap most. If layer 1 is one monolayer too thick in every period, the gap centre drops by 7.7 GHz, or 30% of the gap width. Errors that vary from period to period break the Bloch rule itself and are not covered by this number.

The other estimates are smaller for the first gap:

- A chain with one mass per monolayer, in place of the continuum, lowers the centre by 0.1 GHz. For the third gap the shift is 2.4 GHz, about 18% of its width. A real monolayer holds two atomic planes, so this chain is coarse. A chain with both planes, joined by nearest-plane springs, gives shifts about 3.5 times smaller, near 0.03 and 0.7 GHz. Either chain is only a rough guide to the error of the continuum model.
- Mixing the two monolayers that meet at each interface in the ratios 2:1 and 1:2 narrows the first gap by 0.3 GHz and the third by 1.3 GHz, relative to the same chain with abrupt interfaces.
- Warming by 100 K, with an assumed softening of $10^{-4}$ per kelvin, lowers the first gap by 1.3 GHz.
- A misfit strain of 0.14% in layer 2, with an assumed relative stiffening of ten times the strain, raises it by 0.7 GHz. This counts the assumed stiffening alone. The strain also makes the layer thicker and denser; for $C_{12}/C_{11}\approx0.48$ that lowers the gap by about 0.2 GHz. The net shift is thus smaller than 0.7 GHz, and it rests on the assumed factor.
- Damping broadens the spectral line of the wave. In a model with a single relaxation time $\tau_r$, the relative linewidth is $S\omega\tau_r/(1+\omega^2\tau_r^2)\le S/2$, with $S=\gamma^2c_VT_{\rm K}/C$. For a Grüneisen parameter $\gamma=1$, heat capacity $c_V=1.8$ MJ/(m³ K) and temperature $T_{\rm K}=300$ K, $S=0.0045$, and the linewidth at the first gap is at most 0.6 GHz. The bound grows as $\gamma^2$.

For heat flow the frequency scale matters. At 300 K, $k_BT_{\rm K}/h$ is 6251 GHz, about 24 times the centre of the first gap. Lattice vibrations far above the three gaps are thermally excited too, and there the continuum description fails. Heat is also carried by transverse waves and by waves at oblique incidence. Along a [001] normal, transverse waves obey a relation of the same form, with the shear stiffness $C_{44}$ in place of $C_{11}$, so a gap of given number lies at a different frequency, although gaps of different number can overlap. Waves at oblique incidence, whose polarizations can mix at the interfaces, need a larger calculation. The gaps show which longitudinal waves are stopped along the normal; they do not by themselves determine the thermal conductivity. The full set of computed values is in the numerical output below.

## Table of computed values

```
Monolayer thickness: 0.28 nm; counts 20 and 15
Densities: 5.3 and 3.8 g/cm3
Stiffnesses: 120 and 120 GPa
Thicknesses d1, d2: 5.60, 4.20 nm
Period D: 9.80 nm
Speeds v1, v2: 4.758, 5.620 km/s
Impedances Z1, Z2: 25.22, 21.35 10^6 kg/(m2 s)
Transit times t1, t2, sum: 1.1769, 0.7474, 1.9243 ps
Half-sum (Z1/Z2 + Z2/Z1)/2: 1.01387
Contrast epsilon: 0.1665
Long-wave speed: 5.076 km/s
Speed D/(t1+t2): 5.093 km/s
Worked frequency: 100 GHz = 0.6283 rad/ps
Phases w t1, w t2: 0.7395, 0.4696 rad
cos(qD) there: 0.34967; qD: 1.2136 rad
q there: 0.12383 1/nm
w/(long-wave speed): 0.12378 1/nm
Lowest three frequencies at qD = pi/2: 129.4, 390.0, 649.7 GHz
Gap 1: edges 246.85, 272.66; width 25.81 GHz
  Bragg frequency 259.84 GHz; |sin| 0.9392
  weak-contrast width 25.87 GHz
  decay per period 0.1563; amplitude 1/e length 62.7 nm
Gap 2: edges 510.94, 528.66; width 17.72 GHz
  Bragg frequency 519.67 GHz; |sin| 0.6451
  weak-contrast width 17.77 GHz
  decay per period 0.1074; amplitude 1/e length 91.3 nm
Gap 3: edges 772.59, 786.21; width 13.62 GHz
  Bragg frequency 779.51 GHz; |sin| 0.4960
  weak-contrast width 13.67 GHz
  decay per period 0.0826; amplitude 1/e length 118.7 nm
Gap 1 centre: 259.75 GHz = 1.074 meV
Effects left out (rough estimates):
  crystal planes: gap 1 centre shifts -0.09 GHz
  crystal planes: gap 2 centre shifts -0.71 GHz
  crystal planes: gap 3 centre shifts -2.40 GHz
  mixed interface planes: gap 1 width changes -0.270 GHz
  mixed interface planes: gap 3 width changes -1.287 GHz
  layer 1 one monolayer thicker: gap 1 centre -7.72 GHz
  warming by 100 K, softening 1e-04 per K: -1.30 GHz
  misfit 0.14 %, stiffness response 10 x strain: 0.71 GHz
  damping inputs: Grueneisen 1, heat capacity 1.8 MJ/(m3 K), 300 K
  damping linewidth at gap 1, at most 0.58 GHz
  thermal frequency kT/h at 300 K: 6251 GHz
```
